# Duality rotation, photon helicity and Lipkin's optical chirality: a numerical check

```python
"""Duality charge and optical chirality of the free Maxwell field (Gaussian).

Result under test, for a periodic box without the k = 0 mode:
  Q = (1/8 pi c) Int (A.B - C.E)             = hbar Sum lam N
  X = (1/8 pi) Int (E.curl E + B.curl B)     = (hbar/c) Sum omega^2 lam N
A: Coulomb-gauge potential, E = -(dA/dt)/c, B = curl A.
C: transverse dual potential, curl C = -E.
lam = +1 (right, positive helicity) or -1 (left); N: photon number.
Q is the Noether charge of dA = theta C, the duality rotation.
Fields are sampled on a grid; curls and integrals use Fourier transforms.
"""
import numpy as np
from scipy import constants as const

hbar = const.hbar * 1e7          # erg s
c = const.c * 100.0              # cm/s
side = 1.2e-4                    # cm
volume = side**3
npts = 20
unit_k = 2 * np.pi / side
axis_r = np.arange(npts) * side / npts
R = np.array(np.meshgrid(axis_r, axis_r, axis_r, indexing="ij"))
axis_k = np.fft.fftfreq(npts, 1.0 / npts) * unit_k
K = np.array(np.meshgrid(axis_k, axis_k, axis_k, indexing="ij"))
K2 = np.sum(K**2, axis=0)
K2[0, 0, 0] = 1.0                # the uniform mode is absent from the fields
rng = np.random.default_rng(7)


def fft(F):
    return np.fft.fftn(F, axes=(1, 2, 3))


def ifft(F):
    return np.real(np.fft.ifftn(F, axes=(1, 2, 3)))


def curl(F):
    return ifft(1j * np.cross(K, fft(F), axis=0))


def inverse_curl(F):
    return ifft(1j * np.cross(K, fft(F), axis=0) / K2)


def divergence(F):
    return np.real(np.fft.ifftn(np.sum(1j * K * fft(F), axis=0)))


def dot(F, G):
    return np.sum(F * G, axis=0)


def integral(density):
    return volume * np.mean(density)


def polarization(k, lam):
    khat = k / np.linalg.norm(k)
    helper = np.array([1.0, 0, 0]) if abs(khat[0]) < 0.9 else np.array([0, 1.0, 0])
    e1 = np.cross(khat, helper)
    e1 /= np.linalg.norm(e1)
    return (e1 + 1j * lam * np.cross(khat, e1)) / np.sqrt(2)


def frequency(n):
    return c * unit_k * np.linalg.norm(n)


def potential(modes, t, order=0):
    """Time derivative of given order of A. A mode is (n, lam, a, stretch);
    stretch = 1 solves Maxwell's equations, other values do not."""
    total = np.zeros_like(R)
    for n, lam, a, stretch in modes:
        k = unit_k * np.array(n, float)
        omega = frequency(n)
        w = stretch * omega
        size = np.sqrt(2 * np.pi * hbar * c**2 / (volume * omega))
        wave = np.exp(1j * (np.tensordot(k, R, 1) - w * t))
        vec = size * a * (-1j * w)**order * polarization(k, lam)
        total += 2 * np.real(vec[:, None, None, None] * wave)
    return total


def fields(modes, t):
    A = potential(modes, t)
    Adot = potential(modes, t, 1)
    return A, inverse_curl(Adot) / c, -Adot / c, curl(A)


def helicity_density(modes, t):
    A, C, E, B = fields(modes, t)
    return (dot(A, B) - dot(C, E)) / (8 * np.pi * c)


def chirality_density(modes, t):
    A, C, E, B = fields(modes, t)
    return (dot(E, curl(E)) + dot(B, curl(B))) / (8 * np.pi)


def halves(modes, t):
    A, C, E, B = fields(modes, t)
    pre = 1 / (8 * np.pi * c)
    return pre * integral(dot(A, B)), -pre * integral(dot(C, E))


def charge(modes, t):
    return integral(helicity_density(modes, t))


def chirality(modes, t):
    return integral(chirality_density(modes, t))


def energy(modes, t):
    A, C, E, B = fields(modes, t)
    return integral(dot(E, E) + dot(B, B)) / (8 * np.pi)


def time_slope(f, t, h):
    return (8 * (f(t + h) - f(t - h)) - (f(t + 2*h) - f(t - 2*h))) / (12 * h)


def agree(x, y, scale, tol):
    return np.max(np.abs(np.asarray(x) - np.asarray(y))) < tol * scale


# Random superposition with opposite wave vectors and both helicities
labels = [((2, 0, 0), 1), ((-2, 0, 0), 1), ((-2, 0, 0), -1), ((1, 2, -1), -1),
          ((-1, -2, 1), -1), ((0, 0, 4), 1), ((0, 0, 4), -1), ((0, 3, 1), 1)]
amps = rng.normal(size=8) + 1j * rng.normal(size=8)
stretches = rng.uniform(0.6, 1.5, size=8)
free = [(n, s, a, 1.0) for (n, s), a in zip(labels, amps)]
forced = [(n, s, a, f) for (n, s), a, f in zip(labels, amps, stretches)]
t0 = 0.37 / frequency((1, 0, 0))
step = 0.01 / frequency((0, 0, 4))


# Off-shell variation of the action: duality, and its curl-curl partner
def lagrangian(A, Adot):
    B = curl(A)
    return integral(dot(Adot, Adot) / c**2 - dot(B, B)) / (8 * np.pi)


def plain(F):
    return F


def weighted(F):
    return c**2 * curl(curl(F))


for W, expected in ((plain, charge(forced, t0)),
                    (weighted, c * chirality(forced, t0))):
    def boundary(t):
        A, C, E, B = fields(forced, t)
        return integral(dot(C, curl(W(C))) - dot(A, curl(W(A)))) / (8 * np.pi * c)
    A, C, E, B = fields(forced, t0)
    Adot = potential(forced, t0, 1)
    Cdot = inverse_curl(potential(forced, t0, 2)) / c
    shift, shift_dot = W(C), W(Cdot)
    s = 0.1 * np.max(np.abs(A)) / np.max(np.abs(shift))
    change = (lagrangian(A + s * shift, Adot + s * shift_dot)
              - lagrangian(A - s * shift, Adot - s * shift_dot)) / (2 * s)
    slope = time_slope(boundary, t0, step)
    weight = 1.0 if W is plain else frequency((2, 0, 0))**2
    assert abs(change) > 1e-3 * weight * energy(forced, t0)
    assert agree(change, slope, abs(change), 1e-5)
    noether = integral(dot(Adot, shift)) / (4 * np.pi * c**2) - boundary(t0)
    assert agree(noether, expected, hbar * weight, 1e-8)

# Finite rotation of the potentials rotates the fields of a Maxwell solution
A, C, E, B = fields(free, t0)
Adot = potential(free, t0, 1)
Cdot = inverse_curl(potential(free, t0, 2)) / c
theta = 0.8
cs, sn = np.cos(theta), np.sin(theta)
top = np.max(np.abs(E))
assert agree(-Cdot / c, B, top, 1e-10)
assert agree(-(cs * Adot + sn * Cdot) / c, cs * E + sn * B, top, 1e-10)
assert agree(curl(cs * A + sn * C), cs * B - sn * E, top, 1e-10)
assert agree(-curl(cs * C - sn * A), cs * E + sn * B, top, 1e-10)

# Charges from fields against photon counts, at several times
count_Q = hbar * sum(s * abs(a)**2 for n, s, a, f in free)
count_X = hbar / c * sum(s * frequency(n)**2 * abs(a)**2 for n, s, a, f in free)
count_H = hbar * sum(frequency(n) * abs(a)**2 for n, s, a, f in free)
times = t0 + np.arange(5) * 0.31 / frequency((1, 0, 0))
scale_X = hbar * frequency((0, 0, 4))**2 / c
for t in times:
    assert agree(charge(free, t), count_Q, hbar, 1e-9)
    assert agree(chirality(free, t), count_X, scale_X, 1e-9)
    assert agree(energy(free, t), count_H, count_H, 1e-9)
magnetic = [halves(free, t)[0] for t in times]
assert np.ptp(magnetic) > 0.01 * hbar
rates = [time_slope(lambda t, j=j: halves(free, t)[j], t0, step) for j in (0, 1)]
EB = integral(dot(E, B)) / (4 * np.pi)
assert agree(rates, [-EB, EB], abs(EB), 1e-5)

# Local conservation laws
flux_h = (np.cross(E, A, axis=0) + np.cross(B, C, axis=0)) / (8 * np.pi)
flux_x = c / (8 * np.pi) * (np.cross(E, curl(B), axis=0)
                            - np.cross(B, curl(E), axis=0))
for density, flux in ((helicity_density, flux_h), (chirality_density, flux_x)):
    rate = time_slope(lambda t: density(free, t), t0, step)
    assert agree(rate, -divergence(flux), np.max(np.abs(rate)), 1e-5)

# One frequency, many directions: the densities are proportional at each point
single = [(n, s, rng.normal() + 1j * rng.normal(), 1.0) for n, s in
          [((2, 2, 1), 1), ((3, 0, 0), -1), ((-1, 2, 2), 1), ((0, -3, 0), -1)]]
x_local = chirality_density(single, t0)
h_local = helicity_density(single, t0)
assert agree(x_local, frequency((3, 0, 0))**2 / c * h_local,
             np.max(np.abs(x_local)), 1e-10)

# Field operators for the wave vectors +k and -k in a truncated Fock space
levels = 4
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
kvec = unit_k * np.array([1.0, 2.0, -1.0])
omega_k = c * np.linalg.norm(kvec)
keys = [(1, 1), (1, -1), (-1, 1), (-1, -1)]      # (sign of k, helicity)
ladder = {}
for i, key in enumerate(keys):
    op = np.eye(1)
    for j in range(4):
        op = np.kron(op, lower if i == j else np.eye(levels))
    ladder[key] = op
occupation = np.array(np.unravel_index(np.arange(levels**4), (levels,) * 4))
safe = np.all(occupation <= levels - 2, axis=0)  # untouched by truncation


def operator_fields(helicities):
    size = np.sqrt(2 * np.pi * hbar * c**2 / (volume * omega_k))
    A_q, C_q = {}, {}
    for sign in (1, -1):
        q = sign * kvec
        A_op = np.zeros((3, levels**4, levels**4), complex)
        rate_op = np.zeros_like(A_op)
        for lam in helicities:
            down = np.multiply.outer(polarization(q, lam), ladder[(sign, lam)])
            up = np.multiply.outer(polarization(-q, lam).conj(),
                                   ladder[(-sign, lam)].T)
            A_op += size * (down + up)
            rate_op += size * 1j * omega_k * (up - down)
        A_q[sign] = A_op
        C_q[sign] = 1j * np.cross(q[:, None, None], rate_op, axis=0) / (q @ q * c)
    return A_q, C_q


def charge_operator(helicities):
    total = 0
    for F in operator_fields(helicities):
        for sign in (1, -1):
            q = sign * kvec
            curl_F = 1j * np.cross(q[:, None, None], F[sign], axis=0)
            total = total + sum(F[-sign][i] @ curl_F[i] for i in range(3))
    return volume / (8 * np.pi * c) * total


count = occupation[0] - occupation[1] + occupation[2] - occupation[3]
Q_op = charge_operator((1, -1))
assert agree(Q_op[np.ix_(safe, safe)], hbar * np.diag(count[safe]), hbar, 1e-10)
vacuum_right = charge_operator((1,))[0, 0].real / hbar
vacuum_both = Q_op[0, 0].real / hbar
assert abs(vacuum_right - 1) < 1e-10 and abs(vacuum_both) < 1e-10
A_q, C_q = operator_fields((1, -1))
phase = np.exp(1j * theta * count)
turned = phase[:, None] * A_q[1] * phase.conj()[None, :]
assert agree(turned, cs * A_q[1] + sn * C_q[1], np.max(np.abs(A_q[1])), 1e-10)

# Worked example: right-handed long waves and left-handed short waves
n1, n2 = (0, 0, 2), (0, 4, 0)
mean1, mean2 = 5, 2
long_wave = [(n1, 1, np.sqrt(mean1), 1.0)]
short_wave = [(n2, -1, np.sqrt(mean2), 1.0)]
both = long_wave + short_wave
w1, w2 = frequency(n1), frequency(n2)
unit_X = hbar * w1**2 / c
Q_both, X_both = charge(both, t0), chirality(both, t0)
assert agree(Q_both, 3 * hbar, hbar, 1e-9)
assert agree(X_both, -3 * unit_X, unit_X, 1e-9)
# Sense of rotation of E at a fixed point of the right-handed wave along +z
E_a = fields(long_wave, 0.0)[2][:, 0, 0, 0]
E_b = fields(long_wave, 0.1 / w1)[2][:, 0, 0, 0]
turn = np.arctan2(np.cross(E_a, E_b)[2], E_a @ E_b)
assert abs(turn - 0.1) < 1e-9

# Two counter-propagating right-handed waves
pair = [((0, 0, 2), 1, np.sqrt(2), 1.0), ((0, 0, -2), 1, np.sqrt(2), 1.0)]
period = 2 * np.pi / w1


def show(label, value, unit, form=".4f"):
    if form.endswith("f"):
        value = round(float(value), 8) + 0.0
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("hbar", hbar, "erg s", ".6e")
show("speed of light c", c, "cm/s", ".6e")
show("box side", side, "cm", ".3e")
show("box volume", volume, "cm^3", ".4e")
print("-- example: long right-handed wave 1, short left-handed wave 2")
for name, n, wave, mean in (("wave 1", n1, long_wave, mean1),
                            ("wave 2", n2, short_wave, mean2)):
    show(name + " wavelength", 2 * np.pi * c / frequency(n), "cm", ".3e")
    show(name + " angular frequency", frequency(n), "rad/s", ".5e")
    show(name + " mean photon number", mean, "", "d")
    E_wave = fields(wave, t0)[2]
    show(name + " field strength |E|", np.sqrt(np.max(dot(E_wave, E_wave))),
         "statvolt/cm", ".4f")
    show(name + " energy from fields", energy(wave, t0), "erg", ".5e")
    show(name + " Q from fields", charge(wave, t0) / hbar, "hbar")
    show(name + " X from fields", chirality(wave, t0) / unit_X, "hbar w1^2/c")
show("ratio (w2/w1)^2", (w2 / w1)**2, "")
show("unit hbar w1^2/c", unit_X, "erg/cm", ".5e")
show("total Q", Q_both / hbar, "hbar")
show("total Q converted", Q_both, "erg s", ".5e")
show("total X", X_both / unit_X, "hbar w1^2/c")
show("total X converted", X_both, "erg/cm", ".5e")
show("turn of E about k for w1 t = 0.1, wave 1", turn, "rad")
print("-- counter-propagating right-handed waves, 2 photons each")
for part, name in ((0, "0"), (1 / 8, "T/8"), (1 / 4, "T/4")):
    mag, ele = halves(pair, part * period)
    assert agree(mag + ele, 4 * hbar, hbar, 1e-9)
    values = [round(float(v / hbar), 8) + 0.0 for v in (mag, ele, mag + ele)]
    print(f"t = {name}: magnetic {values[0]:.4f}, electric {values[1]:.4f}, "
          f"sum {values[2]:.4f} hbar")
print("-- vacuum value of Q for the modes of one pair k, -k")
show("right-handed modes only", vacuum_right, "hbar")
show("both helicities", vacuum_both, "hbar")
print("-- random superposition of 8 modes")
show("Q from fields", charge(free, t0) / hbar, "hbar", ".6f")
show("Q from photon count", count_Q / hbar, "hbar", ".6f")
show("X from fields", chirality(free, t0) / unit_X, "hbar w1^2/c", ".6f")
show("X from photon count", count_X / unit_X, "hbar w1^2/c", ".6f")
print("verified")
```

Output:

```
hbar: 1.054572e-27 erg s
speed of light c: 2.997925e+10 cm/s
box side: 1.200e-04 cm
box volume: 1.7280e-12 cm^3
-- example: long right-handed wave 1, short left-handed wave 2
wave 1 wavelength: 6.000e-05 cm
wave 1 angular frequency: 3.13942e+15 rad/s
wave 1 mean photon number: 5
wave 1 field strength |E|: 10.9719 statvolt/cm
wave 1 energy from fields: 1.65537e-11 erg
wave 1 Q from fields: 5.0000 hbar
wave 1 X from fields: 5.0000 hbar w1^2/c
wave 2 wavelength: 3.000e-05 cm
wave 2 angular frequency: 6.27884e+15 rad/s
wave 2 mean photon number: 2
wave 2 field strength |E|: 9.8135 statvolt/cm
wave 2 energy from fields: 1.32430e-11 erg
wave 2 Q from fields: -2.0000 hbar
wave 2 X from fields: -8.0000 hbar w1^2/c
ratio (w2/w1)^2: 4.0000
unit hbar w1^2/c: 3.46700e-07 erg/cm
total Q: 3.0000 hbar
total Q converted: 3.16372e-27 erg s
total X: -3.0000 hbar w1^2/c
total X converted: -1.04010e-06 erg/cm
turn of E about k for w1 t = 0.1, wave 1: 0.1000 rad
-- counter-propagating right-handed waves, 2 photons each
t = 0: magnetic 0.0000, electric 4.0000, sum 4.0000 hbar
t = T/8: magnetic 2.0000, electric 2.0000, sum 4.0000 hbar
t = T/4: magnetic 4.0000, electric 0.0000, sum 4.0000 hbar
-- vacuum value of Q for the modes of one pair k, -k
right-handed modes only: 1.0000 hbar
both helicities: 0.0000 hbar
-- random superposition of 8 modes
Q from fields: 3.387334 hbar
Q from photon count: 3.387334 hbar
X from fields: 11.771572 hbar w1^2/c
X from photon count: 11.771572 hbar w1^2/c
verified
```
